\subsection*{Conventions and claim}

\textbf{Student.} The signs in the Korringa--Kohn--Rostoker (KKR) equation depend on conventions. Which are yours?

\textbf{Lecturer.} Set $\hbar^2/2m_e=1$ and $E=k^2$ with $k>0$. The $Y_L$, $L=(l,m)$, are real orthonormal spherical harmonics. The spherical Bessel functions obey $n_0(x)=-\cos x/x$ and $h_l=j_l+in_l$. Write $J_L(\mathbf r)=j_l(kr)Y_L(\hat{\mathbf r})$ and $H_L(\mathbf r)=h_l(kr)Y_L(\hat{\mathbf r})$. The Gaunt numbers $C_{LL'L''}=\int Y_LY_{L'}Y_{L''}\,d\hat{\mathbf n}$ vanish unless $l+l'+l''$ is even and $|l-l'|\le l''\le l+l'$. The outgoing solution of $(\nabla^2+E)G_0=\delta(\mathbf x-\mathbf x')$ is
\begin{equation}
G_0(\mathbf x,\mathbf x')=f(\mathbf x-\mathbf x'),\qquad f(\mathbf x)=-\frac{e^{ikx}}{4\pi x}=-\frac{ik}{4\pi}h_0(kx).
\end{equation}
The first claim is that, for $\mathbf R=\mathbf R_i-\mathbf R_j$ and $r+r'<R$,
\begin{equation}\label{eq:two}
G_0(\mathbf r+\mathbf R_i,\mathbf r'+\mathbf R_j)=\sum_{LL'}J_L(\mathbf r)\,G_{LL'}(\mathbf R)\,J_{L'}(\mathbf r'),
\end{equation}
\begin{equation}\label{eq:G}
G_{LL'}(\mathbf R)=-4\pi ik\sum_{L''}i^{\,l-l'+l''}C_{LL'L''}H_{L''}(\mathbf R).
\end{equation}

\textbf{Student.} That is empty space. Where is the crystal?

\textbf{Lecturer.} Put the same real spherical potential $V$, of radius $S$, on each site of a Bravais lattice with cell volume $\Omega$. The potential vanishes between the spheres, and $2S$ is less than the nearest-neighbour distance. The regular radial solution of one sphere continues outside as
\begin{equation}\label{eq:u}
u_l=\cot\delta_l\,j_l-n_l=(\cot\delta_l-i)\,j_l+ih_l .
\end{equation}
Assume $\sin\delta_l\neq0$ up to $l_{\max}$, and $\delta_l=0$ with $u_l=j_l$ above it. The second claim is that waves with $\psi(\mathbf x+\mathbf R)=e^{i\mathbf K\cdot\mathbf R}\psi(\mathbf x)$ exist where
\begin{equation}\label{eq:kkr}
\det\big[k\cot\delta_l\,\delta_{LL'}+B_{LL'}(\mathbf K,E)\big]=0,\qquad l,l'\le l_{\max},
\end{equation}
with the Hermitian matrix
\begin{equation}\label{eq:B}
B=G(\mathbf K)-ik\,\mathbf 1,\qquad G(\mathbf K)=\sum_{\mathbf R\neq0}e^{-i\mathbf K\cdot\mathbf R}\,G(\mathbf R).
\end{equation}
Lattice sums carry a factor $e^{-\epsilon R}$ with $\epsilon\to0^+$, and $E\neq|\mathbf K+\mathbf g|^2$ for every reciprocal-lattice vector $\mathbf g$. Both derivations use Rayleigh's expansion
\begin{equation}\label{eq:ray}
e^{i\mathbf q\cdot\mathbf r}=4\pi\sum_Li^lj_l(qr)Y_L(\hat{\mathbf r})Y_L(\hat{\mathbf q}).
\end{equation}

\subsection*{First route: differential operators and wave matching}

\textbf{Student.} $G_0$ is singular. How can it be a series of regular functions?

\textbf{Lecturer.} We expand away from the source. A solution $\phi$ of the Helmholtz equation $(\nabla^2+k^2)\phi=0$ in a ball is a series of $J_L$ there. To extract the coefficients, take the homogeneous polynomial $\mathcal Y_L(\mathbf r)=r^lY_L(\hat{\mathbf r})$ and define $D_L=\mathcal Y_L(\nabla/ik)$. By \eqref{eq:ray}, $4\pi i^lJ_L(\mathbf r)=\int e^{ik\hat{\mathbf n}\cdot\mathbf r}Y_L(\hat{\mathbf n})\,d\hat{\mathbf n}$, and $D_{L'}$ multiplies each plane wave by $Y_{L'}(\hat{\mathbf n})$. Hence $(D_{L'}J_L)(0)=\delta_{LL'}/(4\pi i^l)$, and
\begin{equation}\label{eq:shift}
\phi(\mathbf x+\mathbf r)=4\pi\sum_Li^lJ_L(\mathbf r)\,(D_L\phi)(\mathbf x).
\end{equation}
Apply this to $f$ twice, with displacements $\mathbf r$ and $-\mathbf r'$. Since $J_{L'}$ has parity $(-1)^{l'}$, you obtain \eqref{eq:two} with
\begin{equation}\label{eq:DD}
G_{LL'}(\mathbf R)=(4\pi)^2\,i^{\,l-l'}(D_LD_{L'}f)(\mathbf R).
\end{equation}

\textbf{Student.} I see two derivatives and no Gaunt number.

\textbf{Lecturer.} The polynomials satisfy $\mathcal Y_L\mathcal Y_{L'}=\sum_{L''}C_{LL'L''}\,r^{l+l'-l''}\mathcal Y_{L''}$. The power of $r$ is even and non-negative, and $(\nabla/ik)^2$ acts as unity on Helmholtz solutions, so on them $D_LD_{L'}=\sum_{L''}C_{LL'L''}D_{L''}$. For a radial function, Hobson's theorem gives $\mathcal Y_L(\nabla)\phi(r)=\mathcal Y_L(\mathbf r)(r^{-1}\partial_r)^l\phi$. Together with $h_l(x)=(-x)^l(x^{-1}\partial_x)^lh_0(x)$, this yields
\begin{equation}\label{eq:hob}
D_L\,h_0(kr)=i^lH_L(\mathbf r).
\end{equation}
Inserting both results in \eqref{eq:DD} gives \eqref{eq:G}.

\textbf{Student.} The singularity is avoided whenever $|\mathbf r-\mathbf r'|<R$. Why demand more?

\textbf{Lecturer.} The two expansions run over the directions of $\mathbf r$ and $\mathbf r'$ separately. For $r+r'<R$ the function is analytic on the product of both balls, and its double series converges absolutely. To test your condition, let $k\to0$ and take displacements $z,z'$ along $\mathbf R$. The series for $-4\pi G_0$ becomes
\begin{equation}
\frac1{R+z-z'}=\sum_{l,l'}\binom{l+l'}{l}\frac{(-z)^l\,z'^{\,l'}}{R^{l+l'+1}} .
\end{equation}
The moduli of the terms with $l+l'=n$ add up to $(|z|+|z'|)^n/R^{n+1}$. For $z=z'>R/2$ their sum diverges, although $|\mathbf r-\mathbf r'|=0$.

\textbf{Student.} And the bands?

\textbf{Lecturer.} Around site $j$ write $\psi=e^{i\mathbf K\cdot\mathbf R_j}\sum_Lc_Lu_lY_L$. By \eqref{eq:u}, each channel up to $l_{\max}$ emits $ic_LH_L$, times the Bloch phase. Applying \eqref{eq:shift} to \eqref{eq:hob} re-expands that wave about site $i$:
\begin{equation}
iH_{L'}(\mathbf r+\mathbf R)=-\frac1k\sum_LJ_L(\mathbf r)\,G_{LL'}(\mathbf R),\qquad r<R.
\end{equation}
With no incident wave, the regular part at site $i$ equals the sum of the waves emitted by all other sites. Their relative phases are $e^{-i\mathbf K\cdot\mathbf R}$, so
\begin{equation}
(\cot\delta_l-i)\,c_L=-\frac1k\sum_{L'}G_{LL'}(\mathbf K)\,c_{L'} .
\end{equation}
A nonzero solution exists where \eqref{eq:kkr} holds.

\textbf{Student.} But $G(\mathbf K)$ is built from outgoing waves. Why should $B$ be Hermitian?

\textbf{Lecturer.} In \eqref{eq:G} the power of $i$ is real, and parity gives $G_{L'L}(-\mathbf R)=G_{LL'}(\mathbf R)$. Therefore $G(\mathbf K)-G(\mathbf K)^\dagger$ is $2i$ times the lattice sum of $\operatorname{Im}G(\mathbf R)$. By \eqref{eq:ray},
\begin{equation}
\operatorname{Im}G_{LL'}(\mathbf R)=-k\,i^{\,l-l'}\int Y_LY_{L'}\,e^{ik\hat{\mathbf n}\cdot\mathbf R}\,d\hat{\mathbf n}.
\end{equation}
Sum the right side with $e^{-i\mathbf K\cdot\mathbf R}$ over all sites, including the origin. Poisson's formula gives delta functions at $k\hat{\mathbf n}=\mathbf K+\mathbf g$, which we excluded, so the sum vanishes. The origin contributes $-k\delta_{LL'}$, and the other sites thus contribute $+k\delta_{LL'}$. Hence $G(\mathbf K)-G(\mathbf K)^\dagger=2ik\,\mathbf 1$, which is $B=B^\dagger$.

\subsection*{Second route: residues and an integral equation}

\textbf{Student.} Can you do it without those operators, and without deciding who emits what?

\textbf{Lecturer.} Start from the Fourier integral
\begin{equation}
f(\mathbf R+\mathbf r-\mathbf r')=\int\frac{d^3q}{(2\pi)^3}\,\frac{e^{i\mathbf q\cdot(\mathbf R+\mathbf r-\mathbf r')}}{k^2-q^2+i0}.
\end{equation}
Expand the three exponentials by \eqref{eq:ray}. The angular integral is a Gaunt number, and $(4\pi)^3/(2\pi)^3=8$, so
\begin{equation}\label{eq:eight}
f=8\sum_{LL'L''}i^{\,l-l'+l''}C_{LL'L''}\,Y_L(\hat{\mathbf r})Y_{L'}(\hat{\mathbf r}')Y_{L''}(\hat{\mathbf R})\,I_{ll'l''},
\end{equation}
\begin{equation}
I_{ll'l''}=\int_0^\infty\frac{q^2j_l(qr)\,j_{l'}(qr')\,j_{l''}(qR)}{k^2-q^2+i0}\,dq .
\end{equation}
Because $l+l'+l''$ is even, the integrand is even: take half the integral over the whole axis. Replacing $j_{l''}$ by $h_{l''}$ then adds an odd function and changes nothing.

\textbf{Student.} It adds a pole at $q=0$.

\textbf{Lecturer.} The numerator goes as $q^{1+l+l'-l''}$, and $l''\le l+l'$, so the origin is regular. On a large upper semicircle the integrand is bounded by a constant times $|q|^{-3}e^{-(R-r-r')\operatorname{Im}q}$. For $r+r'<R$ we may close the contour there, around the pole $q=k+i0$:
\begin{equation}
I_{ll'l''}=-\frac{i\pi k}{2}\,j_l(kr)\,j_{l'}(kr')\,h_{l''}(kR).
\end{equation}
In \eqref{eq:eight} this gives \eqref{eq:two} and \eqref{eq:G}. For a single centre, the same contour with two Bessel functions gives $G_0=-ik\sum_Lj_l(kr_<)h_l(kr_>)Y_L(\hat{\mathbf r})Y_L(\hat{\mathbf r}')$, where $r_<$ and $r_>$ are the smaller and larger of $r,r'$.

\textbf{Student.} You still need a condition on $\psi$.

\textbf{Lecturer.} No free Bloch wave exists at our $\mathbf K$ and $E$, so $(\nabla^2+E)\psi=V\psi$ is equivalent to
\begin{equation}\label{eq:int}
\psi(\mathbf r)=\int_{r'<S}\mathcal G(\mathbf r,\mathbf r')V(r')\psi(\mathbf r')\,d^3r',
\end{equation}
\begin{equation}\label{eq:rec}
\mathcal G=\sum_{\mathbf R}e^{i\mathbf K\cdot\mathbf R}G_0(\mathbf r,\mathbf r'+\mathbf R)=\frac1\Omega\sum_{\mathbf q=\mathbf K+\mathbf g}\frac{e^{i\mathbf q\cdot(\mathbf r-\mathbf r')}}{E-q^2}.
\end{equation}
Use \eqref{eq:two} for $\mathbf R\neq0$, and split the single-centre term by $-ikh_l=-ikj_l+kn_l$. For $r,r'\le S$,
\begin{equation}\label{eq:cell}
\mathcal G=\sum_{LL'}J_L(\mathbf r)B_{LL'}J_{L'}(\mathbf r')+k\sum_Lj_l(kr_<)\,n_l(kr_>)\,Y_L(\hat{\mathbf r})Y_L(\hat{\mathbf r}').
\end{equation}
So the $-ik$ in \eqref{eq:B} comes from the central site. The reciprocal series \eqref{eq:rec} is a Hermitian kernel and the last sum in \eqref{eq:cell} is real and symmetric; hence $B$ is Hermitian.

\textbf{Student.} Equation \eqref{eq:int} contains $V$ throughout the sphere. How can phase shifts suffice?

\textbf{Lecturer.} Replace $V\psi$ by $(\nabla'^2+E)\psi$ and apply Green's theorem. The delta function cancels the left side, leaving
\begin{equation}
\oint_{r'=S}\big(\mathcal G\,\partial_{r'}\psi-\psi\,\partial_{r'}\mathcal G\big)\,dA'=0,\qquad r<S.
\end{equation}
Insert $\psi=\sum_Lc_Lu_lY_L$. With $[v,w]=v\,\partial_rw-w\,\partial_rv$ at $S$, the Wronskian $[j_l,n_l]=1/(kS^2)$ gives
\begin{equation}
[j_l,u_l]=-\frac1{kS^2},\qquad[n_l,u_l]=-\frac{\cot\delta_l}{kS^2}.
\end{equation}
Channels above $l_{\max}$ drop out of the term containing $B$, because $[j_l,j_l]=0$. The coefficient of each $J_L(\mathbf r)$ must vanish, so $k\cot\delta_l\,c_L+\sum_{L'}B_{LL'}c_{L'}=0$ for $l\le l_{\max}$. That is \eqref{eq:kkr} again.

\subsection*{What each route assumes}

\textbf{Student.} Then the premises are the same?

\textbf{Lecturer.} Both assume disjoint spherical scatterers, real phase shifts ending at $l_{\max}$, and a positive energy off the free-electron bands.

The first route describes each sphere by its phase shifts and postulates that the wave between the spheres is the sum of their emitted waves. It obtains $r+r'<R$ from analyticity. Its Hermiticity proof exchanges the damped lattice sum with an angular integral.

The second route starts from the Schr\"odinger equation with a local $V$, and needs $\psi$ and its radial derivative to be continuous at $S$. It integrates the Rayleigh series term by term, and obtains $r+r'<R$ from closing the contour. Hermiticity follows from the real denominators in \eqref{eq:rec}.

\subsection*{From a $d$ resonance to a $d$ band}

\textbf{Student.} How does one resonance become a band, in an fcc metal such as copper?

\textbf{Lecturer.} Take a model fcc metal; the numbers will be the model's, not copper's. Assume a cube edge $a$ of 3.6 \AA, a radius $S$ of 1.25 \AA, $l_{\max}=2$, and
\begin{equation}
\cot\delta_2=\frac{2(E_d-E)}{\Gamma}\Big(\frac{E_d}{E}\Big)^{5/2},
\end{equation}
with an assumed resonance energy $E_d=k_d^2$ of 5 eV and an assumed width $\Gamma$ of 0.3 eV. At $\mathbf K=(2\pi/a)(0,0,1)$ the three coordinate reflections are symmetries. Under them, $xy$ and $xz$ each have parities shared by no other harmonic with $l\le2$. Each therefore forms its own block of \eqref{eq:kkr}:
\begin{equation}\label{eq:level}
E=E_d+\frac{\Gamma k^4}{2k_d^5}\,B_{LL}(\mathbf K,E).
\end{equation}

\textbf{Student.} The terms of your lattice sum fall off as $1/R$. How do you evaluate $B_{LL}$?

\textbf{Lecturer.} Project \eqref{eq:rec} and \eqref{eq:cell}, in both arguments, on $w(r/S)Y_L$ with $w(x)=x^2(1-x^2)^2$. Writing $F(z)=\int_0^1x^2w(x)j_2(zx)\,dx=8j_5(z)/z^3$, you find
\begin{equation}
\begin{split}
B_{LL}F(kS)^2={}&\frac{16\pi^2}{\Omega}\sum_{\mathbf q=\mathbf K+\mathbf g}\frac{F(qS)^2\,Y_L(\hat{\mathbf q})^2}{E-q^2}\\
&-2k\int_0^1\!dx\int_0^x\!dy\;x^2y^2\,w(x)w(y)\,n_2(kSx)\,j_2(kSy).
\end{split}
\end{equation}
These terms fall off as $q^{-10}$. Keeping Cartesian components of $\mathbf q$ up to $12\pi/a$ in magnitude, \eqref{eq:level} puts the $xy$ level at 3.72 eV, below the resonance, and the $xz$ level at 6.53 eV, above it. Take their separation $W$ as the measure of the $d$-band width: it is 2.80 eV, or 9.3 times $\Gamma$. To first order in $\Gamma$,
\begin{equation}
W=\frac{\Gamma}{2k_d}\big[B_{xz,xz}-B_{xy,xy}\big]_{E=E_d},
\end{equation}
which gives 2.75 eV. To this order the band width is the single-site resonance width times a factor fixed by the lattice and $E_d$.